# The Molecule–Metal C3 Coefficient from One Oscillator and One Surface Plasmon: a numerical check

```python
"""Van der Waals coefficient C3 of a molecule above a metal, U = -C3/z^3.

Result under test (atomic units): C3 = alpha0*w0*ws / (8*(w0 + ws))
SI form: C3 = hbar*alpha0*w0*ws / (32*pi*eps0*(w0 + ws))
alpha0: static polarizability, w0: oscillator frequency of the molecule,
ws = wp/sqrt(2): surface plasmon frequency, wp: bulk plasma frequency,
z: distance from the reference plane of the metal to the molecule's centre.
Example: silane (time-dependent Hartree-Fock) above a free-electron metal.
Internal work is in atomic units unless a name says otherwise; density,
temperature and the constants HARTREE, BOHR and POL_UNIT are in SI units.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from pyscf import gto, scf, lib, ao2mo

lib.num_threads(1)
HARTREE = sc.physical_constants["Hartree energy"][0]
BOHR = sc.physical_constants["Bohr radius"][0]
POL_UNIT = sc.physical_constants["atomic unit of electric polarizability"][0]
EV = HARTREE / sc.e
NM = 1e-9 / BOHR
LIGHT = 1 / sc.fine_structure


def c3_formula(alpha0, w0, ws):
    return alpha0 * w0 * ws / (8 * (w0 + ws))


def half_line(count, scale):
    """Gauss-Legendre nodes and weights mapped to 0..infinity."""
    t, w = np.polynomial.legendre.leggauss(count)
    return scale * (1 + t) / (1 - t), 2 * scale * w / (1 - t) ** 2


# --- Reaction field from the surface charge, for unit height and g = 1.
# Surface charge = normal field of the bare dipole / (2 pi).
normal = quad(lambda r: r * (3 / (1 + r * r) - 1) / (1 + r * r) ** 3,
              0, np.inf)[0]
parallel = quad(lambda r: 1.5 * r ** 3 / (1 + r * r) ** 4, 0, np.inf)[0]
assert abs(normal - 2 / 8) < 1e-8 and abs(parallel - 1 / 8) < 1e-8
trace = normal + 2 * parallel

# --- Lifshitz integral evaluated from the dielectric function.
for w0_try, ws_try in [(0.5, 0.4), (0.2, 1.7), (1.3, 0.1)]:
    def integrand(x):
        eps = 1 + 2 * ws_try ** 2 / x ** 2
        return (eps - 1) / (eps + 1) * 7 * w0_try ** 2 / (w0_try ** 2 + x * x)
    value = trace / (2 * np.pi) * quad(integrand, 0, np.inf, limit=200)[0]
    assert abs(value / c3_formula(7, w0_try, ws_try) - 1) < 1e-6

# --- Silane: geometry, Hartree-Fock, linear response.
bond_nm = 0.148
directions = np.array([[0, 0, 1], [np.sqrt(8) / 3, 0, -1 / 3],
                       [-np.sqrt(2) / 3, np.sqrt(2 / 3), -1 / 3],
                       [-np.sqrt(2) / 3, -np.sqrt(2 / 3), -1 / 3]])
atoms = [("Si", (0, 0, 0))]
atoms += [("H", tuple(bond_nm * NM * d)) for d in directions]
mol = gto.M(atom=atoms, unit="Bohr", basis="aug-cc-pvdz", verbose=0)


def new_hartree_fock():
    calc = scf.RHF(mol)
    calc.chkfile = None
    calc.conv_tol = 1e-11
    calc.conv_tol_grad = 1e-6
    return calc


mf = new_hartree_fock()
mf.kernel()
assert mf.converged
n_occ = mol.nelectron // 2
occ, vir = mf.mo_coeff[:, :n_occ], mf.mo_coeff[:, n_occ:]
n_vir = vir.shape[1]
size = n_occ * n_vir

# Singlet response matrices A and B from integrals held in memory.
eri = mol.intor("int2e", aosym="s8")
ovov = ao2mo.general(eri, (occ, vir, occ, vir), compact=False)
ovov = ovov.reshape(n_occ, n_vir, n_occ, n_vir)
oovv = ao2mo.general(eri, (occ, occ, vir, vir), compact=False)
oovv = oovv.reshape(n_occ, n_occ, n_vir, n_vir)
gaps = mf.mo_energy[None, n_occ:] - mf.mo_energy[:n_occ, None]
a_mat = (2 * ovov - oovv.transpose(0, 2, 1, 3)).reshape(size, size)
a_mat = a_mat + np.diag(gaps.ravel())
b_mat = (2 * ovov - ovov.transpose(0, 3, 2, 1)).reshape(size, size)
plus, minus = a_mat + b_mat, a_mat - b_mat
val, vec = np.linalg.eigh(minus)
assert val[0] > 0
root = (vec * np.sqrt(val)) @ vec.T
omega2, modes = np.linalg.eigh(root @ plus @ root)
assert omega2[0] > 0
omega = np.sqrt(omega2)


def to_pairs(ints):
    d = np.einsum("xpq,pi,qa->xia", ints, occ, vir, optimize=True)
    return d.reshape(len(ints), -1)


def moments(origin):
    """Transition dipole, second and third moments, times sqrt(2*omega)."""
    with mol.with_common_orig(origin):
        ints = [mol.intor(k) for k in ("int1e_r", "int1e_rr", "int1e_rrr")]
    return [2 * to_pairs(m) @ root @ modes for m in ints]


mom = moments((0, 0, 0))
alpha_modes = np.mean(mom[0] ** 2, axis=0) / omega2
alpha0 = alpha_modes.sum()
alpha_xyz = np.sum(mom[0] ** 2 / omega2, axis=1)
assert np.ptp(alpha_xyz) < 1e-4 * alpha0

# Static polarizability again, from energies in a finite field.
field = 0.003
dip_z = mol.intor("int1e_r")[2]
h_core = mf.get_hcore()
energies = []
for sign in (1, -1):
    mf_f = new_hartree_fock()
    mf_f.get_hcore = lambda *args, s=sign: h_core + s * field * dip_z
    energies.append(mf_f.kernel(dm0=mf.make_rdm1()))
    assert mf_f.converged
alpha_ff = -(sum(energies) - 2 * mf.e_tot) / field ** 2
assert abs(alpha_ff / alpha0 - 1) < 3e-3  # leaves room for field^2 terms

# Polarizability at imaginary frequency by direct linear solution.
xi, w_xi = half_line(60, 0.5)
d_z = to_pairs(mol.intor("int1e_r"))[2]
minus_inv = np.linalg.inv(minus)
alpha_xi = np.array([4 * d_z @ np.linalg.solve(plus + x * x * minus_inv, d_z)
                     for x in xi])
w0 = 4 / (np.pi * alpha0 ** 2) * np.sum(w_xi * alpha_xi ** 2)

# --- Metal.
density = 1.8e29
wp_si = np.sqrt(density * sc.e ** 2 / (sc.epsilon_0 * sc.m_e))
wp = wp_si * sc.hbar / HARTREE
ws = wp / np.sqrt(2)

# --- C3: one oscillator, full spectrum by quadrature, sum over transitions.
c3 = c3_formula(alpha0, w0, ws)
eps_xi = 1 + wp ** 2 / xi ** 2
c3_full = np.sum(w_xi * alpha_xi * (eps_xi - 1) / (eps_xi + 1)) / (4 * np.pi)
c3_sum = np.sum(c3_formula(alpha_modes, omega, ws))
assert abs(c3_sum / c3_full - 1) < 1e-4
dev_metal = c3 / c3_full - 1
mirror_one = alpha0 * w0 / 8
mirror_full = np.sum(alpha_modes * omega) / 8
dev_mirror = mirror_one / mirror_full - 1
assert abs(c3_formula(alpha0, w0, 1e7) / mirror_one - 1) < 1e-6
assert abs(dev_metal) < 0.05 and abs(dev_mirror) > abs(dev_metal)

alpha_si, w0_si, ws_si = alpha0 * POL_UNIT, w0 * HARTREE / sc.hbar, wp_si / 2 ** .5
c3_si = (sc.hbar * alpha_si * w0_si * ws_si
         / (32 * np.pi * sc.epsilon_0 * (w0_si + ws_si)))
assert abs(c3_si / (c3 * HARTREE * BOHR ** 3) - 1) < 1e-7


# --- Zero-point energy of the dipole coupled to many surface plasmons.
def zero_point_modes(z):
    u, w = np.polynomial.laguerre.laggauss(20)
    total = 0.0
    for weight in (0.5, 0.5, 1.0):
        mat = np.diag(np.r_[w0 ** 2, np.full(20, ws ** 2)])
        mat[0, 1:] = w0 * ws * np.sqrt(weight * alpha0 * w * u * u / (8 * z ** 3))
        mat[1:, 0] = mat[0, 1:]
        freq = np.sqrt(np.linalg.eigvalsh(mat))
        total += 0.5 * (freq.sum() - w0 - 20 * ws)
    return total


def zero_point_closed(z):
    s = alpha0 / (8 * z ** 3) * np.array([1, 1, 2])
    pair = np.sqrt(w0 ** 2 + ws ** 2 + 2 * w0 * ws * np.sqrt(1 - s))
    return 0.5 * np.sum(pair - w0 - ws)


z_nm = 0.5
z = z_nm * NM
assert abs(zero_point_modes(z) / zero_point_closed(z) - 1) < 1e-8
assert abs(zero_point_modes(60.0) * 60.0 ** 3 / -c3 - 1) < 1e-3
strength_normal = alpha0 / (4 * z ** 3)
u_lead = -c3 / z ** 3
higher = zero_point_closed(z) / u_lead - 1


# --- Retardation: full expression with both polarizations.
def retarded(z, c=LIGHT, wp_=wp):
    x, wx = half_line(100, 1 / (1 / w0 + 2 * z / c))
    u, wu = np.polynomial.laguerre.laggauss(40)
    x, wx = x[:, None], wx[:, None]
    kap = x / c + u / (2 * z)
    kap_m = np.sqrt(kap ** 2 + (wp_ / c) ** 2)
    eps = 1 + (wp_ / x) ** 2
    r_p = (eps * kap - kap_m) / (eps * kap + kap_m)
    r_s = (kap - kap_m) / (kap + kap_m)
    bracket = x ** 2 / c ** 2 * (r_s + r_p) - 2 * kap ** 2 * r_p
    alpha = alpha0 * w0 ** 2 / (w0 ** 2 + x ** 2)
    damp = np.exp(-2 * x * z / c) / (2 * z)
    return np.sum(wx * alpha * damp * wu * bracket) / (2 * np.pi)


assert abs(retarded(z, c=1e6 * LIGHT) / u_lead - 1) < 1e-4
far = 1e6
far_mirror = -3 * LIGHT * alpha0 / (8 * np.pi * far ** 4)
assert abs(retarded(far, wp_=1e3) / far_mirror - 1) < 2e-3
ret_near = retarded(z) / u_lead - 1
z_far_nm = 10.0
ret_far = retarded(z_far_nm * NM) / (-c3 / (z_far_nm * NM) ** 3) - 1

# --- Damping of the plasmon and temperature.
gamma_ev = 1.0
gamma = gamma_ev / EV
damped = quad(lambda x: alpha0 * w0 ** 2 / (w0 ** 2 + x * x) * ws ** 2
              / (ws ** 2 + x * x + gamma * x), 0, np.inf)[0] / (4 * np.pi)
damping = damped / c3 - 1
temperature = 700.0
step = 2 * np.pi * sc.k * temperature / HARTREE
grid = step * np.arange(200001)
thermal = alpha0 * w0 ** 2 * ws ** 2 / ((w0 ** 2 + grid ** 2) * (ws ** 2 + grid ** 2))
thermal_dev = step * (thermal.sum() - thermal[0] / 2) / (4 * np.pi) / c3 - 1
assert abs(thermal_dev) < 1e-8


# --- Higher multipoles of silane: U = -(C3/z^3 + C4/z^4 + C5/z^5 + ...).
# The series is cut after C5. The next odd term is not small beside C4 at 0.5 nm,
# so the partial sums do not give the energy difference between orientations.
def surface_series(moment_set, side):
    """side = +1: metal below (three H towards it); -1: one H towards it."""
    weight = ws / (4 * omega * (omega + ws))
    coeff = np.zeros(3)
    for phi in 2 * np.pi * np.arange(12) / 12:
        u = np.array([1j * np.cos(phi), 1j * np.sin(phi), -side])
        q1 = u @ moment_set[0]
        q2 = np.kron(u, u) @ moment_set[1]
        q3 = np.kron(np.kron(u, u), u) @ moment_set[2]
        cross2, cross3 = (q1.conj() * q2).real, (q1.conj() * q3).real
        coeff += [np.sum(weight * abs(q1) ** 2) / 4,
                  np.sum(weight * cross2) * 3 / 8,
                  np.sum(weight * (abs(q2) ** 2 / 4 + cross3 / 3)) * 3 / 4]
    return coeff / 12


three_h, one_h = surface_series(mom, 1), surface_series(mom, -1)
assert abs(three_h[0] / c3_sum - 1) < 1e-6
# Moving the origin of the series must leave the energy unchanged.
shift = 0.5
moved = surface_series(moments((0, 0, -shift)), 1)
expected = [three_h[0], three_h[1] - 3 * shift * three_h[0],
            three_h[2] - 4 * shift * three_h[1] + 6 * shift ** 2 * three_h[0]]
assert np.allclose(moved, expected, rtol=1e-6, atol=1e-7)
powers = z ** np.array([3, 4, 5])
terms_three, terms_one = -three_h / powers, -one_h / powers

# --- Reference plane, and lateral attraction in a dense layer.
plane_nm = 0.05
plane_dev = (z_nm / (z_nm - plane_nm)) ** 3 - 1
c6 = 0.75 * alpha0 ** 2 * w0
dist = 60.0
pair_energy = 0.0
for factor in (1, 1, -2):
    off = w0 ** 2 * alpha0 * factor / dist ** 3
    fr = np.sqrt(np.linalg.eigvalsh([[w0 ** 2, off], [off, w0 ** 2]]))
    pair_energy += 0.5 * (fr.sum() - 2 * w0)
assert abs(pair_energy * dist ** 6 / -c6 - 1) < 1e-4
spacing_nm = 0.5
i, j = np.meshgrid(np.arange(-60, 61), np.arange(-60, 61))
r2 = (i * i + j * j).ravel().astype(float)
lattice = np.sum(r2[r2 > 0] ** -3)
lateral = -0.5 * c6 * lattice / (spacing_nm * NM) ** 6

MEV = 1e3 * EV
print(f"Si-H bond length: {bond_nm:.3f} nm")
print(f"silane alpha0, response: {alpha0:.3f} a.u.")
print(f"silane alpha0, finite field: {alpha_ff:.3f} a.u.")
print(f"alpha0/(4 pi eps0): {alpha0 / NM**3:.6f} nm^3")
print(f"lowest dipole-allowed transition: "
      f"{omega[alpha_modes > 1e-3 * alpha0][0] * EV:.2f} eV")
print(f"oscillator energy hbar w0: {w0 * EV:.3f} eV = {w0:.5f} a.u.")
print(f"metal electron density: {density:.2e} m^-3")
print(f"bulk plasmon hbar wp: {wp * EV:.3f} eV")
print(f"surface plasmon hbar ws: {ws * EV:.3f} eV = {ws:.5f} a.u.")
print(f"reaction field factors (parallel, normal): {parallel:.6f}, {normal:.6f}")
print(f"C3 one oscillator: {c3:.4f} a.u.")
print(f"C3 one oscillator: {c3_si / sc.e * 1e30:.4f} meV nm^3")
print(f"C3 one oscillator, SI: {c3_si:.4e} J m^3")
print(f"C3 full spectrum: {c3_full:.4f} a.u.")
print(f"one oscillator against full spectrum: {100 * dev_metal:+.2f} %")
print(f"C3 ideal mirror, one oscillator: {mirror_one:.4f} a.u.")
print(f"C3 ideal mirror, full spectrum: {mirror_full:.4f} a.u.")
print(f"one oscillator against full, mirror: {100 * dev_mirror:+.2f} %")
for d_nm in (0.5, 0.7, 1.0):
    print(f"U = -C3/z^3 at z = {d_nm:.1f} nm: {-c3 / (d_nm * NM)**3 * MEV:.3f} meV")
print(f"NEGLECTED EFFECTS at z = {z_nm:.1f} nm, relative to -C3/z^3")
print(f"normal coupling strength: {strength_normal:.5f}")
print(f"higher orders in coupling: {100 * higher:+.3f} %")
print(f"retardation: {100 * ret_near:+.3f} %")
print(f"retardation at {z_far_nm:.0f} nm: {100 * ret_far:+.2f} %")
print(f"damping hbar Gamma = {gamma_ev:.1f} eV: {100 * damping:+.2f} %")
print(f"temperature {temperature:.0f} K, undamped metal, size below 1e-8: {abs(thermal_dev) < 1e-8}")
print(f"plane moved out by {plane_nm:.2f} nm: {100 * plane_dev:+.1f} %")
print("MULTIPOLES from the full spectrum at the same z")
print(f"C3 term: {terms_three[0] * MEV:.3f} meV")
print(f"C4 term, three H to metal: {terms_three[1] * MEV:+.3f} meV")
print(f"C4 term, one H to metal: {terms_one[1] * MEV:+.3f} meV")
print(f"C5 term, three H to metal: {terms_three[2] * MEV:+.3f} meV")
print(f"C5 term, one H to metal: {terms_one[2] * MEV:+.3f} meV")
print(f"partial sum, three H to metal: {terms_three.sum() * MEV:.3f} meV")
print(f"partial sum, one H to metal: {terms_one.sum() * MEV:.3f} meV")
print("COVERAGE: square layer, bare lateral attraction, dipole term only")
print(f"C6 of two silanes: {c6:.1f} a.u.")
print(f"spacing: {spacing_nm:.2f} nm, lattice sum: {lattice:.4f}")
print(f"coverage: {1 / spacing_nm**2:.2f} molecules per nm^2")
print(f"lateral energy per molecule: {lateral * MEV:.3f} meV")
print(f"thermal energy kT at {temperature:.0f} K: "
      f"{sc.k * temperature / sc.e * 1e3:.2f} meV")
print("no test failed")
```

It prints:

```
Si-H bond length: 0.148 nm
silane alpha0, response: 29.933 a.u.
silane alpha0, finite field: 29.936 a.u.
alpha0/(4 pi eps0): 0.004436 nm^3
lowest dipole-allowed transition: 9.83 eV
oscillator energy hbar w0: 12.869 eV = 0.47292 a.u.
metal electron density: 1.80e+29 m^-3
bulk plasmon hbar wp: 15.754 eV
surface plasmon hbar ws: 11.140 eV = 0.40938 a.u.
reaction field factors (parallel, normal): 0.125000, 0.250000
C3 one oscillator: 0.8210 a.u.
C3 one oscillator: 3.3107 meV nm^3
C3 one oscillator, SI: 5.3043e-49 J m^3
C3 full spectrum: 0.8202 a.u.
one oscillator against full spectrum: +0.10 %
C3 ideal mirror, one oscillator: 1.7695 a.u.
C3 ideal mirror, full spectrum: 1.8443 a.u.
one oscillator against full, mirror: -4.05 %
U = -C3/z^3 at z = 0.5 nm: -26.485 meV
U = -C3/z^3 at z = 0.7 nm: -9.652 meV
U = -C3/z^3 at z = 1.0 nm: -3.311 meV
NEGLECTED EFFECTS at z = 0.5 nm, relative to -C3/z^3
normal coupling strength: 0.00887
higher orders in coupling: +0.209 %
retardation: -0.164 %
retardation at 10 nm: -16.42 %
damping hbar Gamma = 1.0 eV: -2.82 %
temperature 700 K, undamped metal, size below 1e-8: True
plane moved out by 0.05 nm: +37.2 %
MULTIPOLES from the full spectrum at the same z
C3 term: -26.458 meV
C4 term, three H to metal: +0.451 meV
C4 term, one H to metal: -0.451 meV
C5 term, three H to metal: -3.730 meV
C5 term, one H to metal: -3.730 meV
partial sum, three H to metal: -29.738 meV
partial sum, one H to metal: -30.639 meV
COVERAGE: square layer, bare lateral attraction, dipole term only
C6 of two silanes: 317.8 a.u.
spacing: 0.50 nm, lattice sum: 4.6589
coverage: 4.00 molecules per nm^2
lateral energy per molecule: -28.311 meV
thermal energy kT at 700 K: 60.32 meV
no test failed
```
